# How Metal Screening Limits the Capacitance of a Thin Film: verification in Python

```python
# Result under test: a metal contact with Thomas-Fermi screening length lam
# and background permittivity eps_m has capacitance eps0*eps_m/lam per area,
# about 0.18 F/m2 for lam = 0.5 angstrom and eps_m = 1. It acts in series
# with the film, so it is a ceiling within the sharp-edge, linear, local model.
# Symbols: g = density of states per energy and volume at the Fermi level,
# d, eps_r = film thickness and relative permittivity, sigma = charge per area,
# k_f, e_f = Fermi wave number and energy. SI units unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

e, m, hbar, eps0, kB = sc.e, sc.m_e, sc.hbar, sc.epsilon_0, sc.k
ang, nm = 1e-10, 1e-9


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Chosen inputs (rough, round values)
lam = 0.5 * ang
d, eps_r, volt, temp = 8 * nm, 200.0, 0.5, 300.0
barrier, eps_opt = 1.0, 5.0          # eV, relative permittivity
breakdown = 1e8                      # V/m
beta = 8e9                           # V m5 / C3, cubic term of E(P)

# Free-electron metal that has this screening length
k_f = np.pi**2 * hbar**2 * eps0 / (m * e**2 * lam**2)
e_f = (hbar * k_f)**2 / (2 * m)
density = k_f**3 / (3 * np.pi**2)


def count_states(energy):
    """Electrons per volume below energy, by summing shells in k space."""
    top = np.sqrt(2 * m * energy) / hbar / k_f
    shells = quad(lambda t: 2 * 4 * np.pi * t**2 / (2 * np.pi)**3, 0, top)[0]
    return shells * k_f**3


step = 1e-4 * e_f
g = (count_states(e_f + step) - count_states(e_f - step)) / (2 * step)
assert close(count_states(e_f), density, 1e-10)
assert close(np.sqrt(eps0 / (e**2 * g)), lam, 1e-6)


def solve_stack(stiffness, eps_m, eps_film, thickness, v, contacts):
    """Finite-volume Poisson solution; stiffness = e^2 g of the metal.
    With one contact the far side of the film is an ideal conductor.
    Returns charge per area and potential drop in the left metal."""
    n_metal, n_film, h_metal = 5000, 100, 5e-13
    h = [np.full(n_metal, h_metal), np.full(n_film, thickness / n_film)]
    eps = [np.full(n_metal, eps_m * eps0), np.full(n_film, eps_film * eps0)]
    stiff = [np.full(n_metal, stiffness), np.zeros(n_film)]
    bulk = [np.zeros(n_metal), np.zeros(n_film)]
    if contacts == 2:
        h.append(h[0])
        eps.append(eps[0])
        stiff.append(stiff[0])
        bulk.append(np.full(n_metal, v))
    h, eps, stiff, bulk = map(np.concatenate, (h, eps, stiff, bulk))
    link = eps / h
    half = 0.5 * stiff * h
    diagonal = link[:-1] + link[1:] + half[:-1] + half[1:]
    rhs = half[:-1] * bulk[:-1] + half[1:] * bulk[1:]
    rhs[-1] += link[-1] * v
    bands = np.zeros((3, len(diagonal)))
    bands[0, 1:] = -link[1:-1]
    bands[1] = diagonal
    bands[2, :-1] = -link[1:-1]
    phi = np.concatenate([[0.0], solve_banded((1, 1), bands, rhs), [v]])
    left = slice(0, n_metal)
    charge = np.sum(half[left] * (phi[:n_metal] + phi[1:n_metal + 1]))
    return charge, phi[n_metal]


stiffness = e**2 * g
c_contact = eps0 / lam
c_film = eps0 * eps_r / d
c_one = 1 / (1 / c_film + 1 / c_contact)
c_two = 1 / (1 / c_film + 2 / c_contact)
sigma = c_two * volt
field = sigma / (eps0 * eps_r)
drop = sigma / c_contact

q_two, drop_num = solve_stack(stiffness, 1, eps_r, d, volt, 2)
q_one, _ = solve_stack(stiffness, 1, eps_r, d, volt, 1)
assert close(q_two / volt, c_two, 1e-4)
assert close(q_one / volt, c_one, 1e-4)
assert close(drop_num, drop, 1e-4)

# Ceilings: make the film almost perfectly polarizable
ceil_one = solve_stack(stiffness, 1, 1e6, d, 1.0, 1)[0]
ceil_two = solve_stack(stiffness, 1, 1e6, d, 1.0, 2)[0]
assert close(ceil_one, c_contact, 1e-3)
assert close(ceil_two, c_contact / 2, 1e-3)
assert round(ceil_one, 2) == 0.18
for trial_eps in (1, 10, 100, 1000, 10000):
    assert solve_stack(stiffness, 1, trial_eps, d, 1.0, 1)[0] < c_contact

# Background permittivity 4: at fixed g, then at fixed screening length
fixed_g = solve_stack(stiffness, 4, 1e6, d, 1.0, 1)[0]
fixed_lam = solve_stack(4 * stiffness, 4, 1e6, d, 1.0, 1)[0]
assert close(fixed_g, 2 * c_contact, 1e-3)
assert close(fixed_lam, 4 * c_contact, 1e-3)


# Nonlinear Thomas-Fermi screening: u = e*phi/e_f, length in units of lam
def surface_slope(u):
    return np.sqrt(4 / 3 * (0.4 * ((1 + u)**2.5 - 1) - u))


for start in (1e-6, -1e-6):
    run = solve_ivp(lambda x, y: [y[1], 2 / 3 * ((1 + y[0])**1.5 - 1)],
                    (0, 12.5), [start, start], rtol=1e-10, atol=1e-14)
    u_end, slope_end = run.y[:, -1]
    assert abs(u_end) > 0.1
    assert close(abs(slope_end), surface_slope(u_end), 1e-5)
slope = drop * e / e_f
u_acc = brentq(lambda u: surface_slope(u) - slope, 1e-4, 0.5)
u_dep = brentq(lambda u: surface_slope(u) - slope, -0.5, -1e-4)
drop_acc, drop_dep = u_acc * e_f / e, -u_dep * e_f / e
assert drop_acc < drop < drop_dep
surface_change = (1 + u_acc)**1.5 - 1


# Nonlocal screening with specular reflection at the edge, neglecting
# interference between incident and reflected electron waves, which can
# change the result by much more than the correction found here
def lindhard(x):
    return 0.5 + (1 - x * x) / (4 * x) * np.log(abs((1 + x) / (1 - x)))


for x in (0.4, 1.5):
    k = 2 * x                        # in units of k_f

    def shell(p):
        return p * np.log(abs((k + 2 * p) / (k - 2 * p)))
    if x < 1:
        total = quad(shell, 0, x)[0] + quad(shell, x, 1)[0]
    else:
        total = quad(shell, 0, 1)[0]
    assert close(total / k, lindhard(x), 1e-6)


def penetration(shape):
    """Length in units of lam for screening strength shape(k/2k_f)."""
    edge = 2 * k_f * lam

    def integrand(t):
        return 1 / (t * t + shape(t / edge))
    return 2 / np.pi * (quad(integrand, 0, edge)[0]
                        + quad(integrand, edge, np.inf)[0])


assert close(penetration(lambda x: 1.0), 1.0, 1e-8)
len_lindhard = penetration(lindhard) * lam
assert len_lindhard > lam

# Spill-out, rough estimate: the screening charge is assumed to have an
# exponential tail in the film, continuous at the edge. The effective length
# and the capacitances depend strongly on this assumed shape.
tail = hbar / (2 * np.sqrt(2 * m * barrier * e))
outside = tail / (lam + tail)
len_spill = (1 - outside) * lam - outside * tail / eps_r
x_in = np.linspace(-30 * lam, 0, 20001)
x_out = np.linspace(0, 30 * tail, 20001)
rho_in, rho_out = np.exp(x_in / lam), np.exp(-x_out / tail)
norm = trapezoid(rho_in, x_in) + trapezoid(rho_out, x_out)
d_in = cumulative_trapezoid(rho_in, x_in, initial=0) / norm
d_out = d_in[-1] + cumulative_trapezoid(rho_out, x_out, initial=0) / norm
len_num = trapezoid(d_in, x_in) + trapezoid(d_out - 1, x_out) / eps_r
assert close(len_num, len_spill, 1e-4)
c_spill = eps0 / len_spill
c_two_spill = 1 / (1 / c_film + 2 / c_spill)

# Temperature: thermal average of the density of states at fixed Fermi level
t_ratio = kB * temp / e_f
thermal = quad(lambda x: (np.sqrt(1 + t_ratio * x) - 1)
               / (4 * np.cosh(x / 2)**2), -40, 40,
               points=[0], epsabs=1e-13)[0]
assert close(thermal, -np.pi**2 / 24 * t_ratio**2, 0.01)


# Field dependence of the film permittivity, with polarization close to sigma
def film_field(p):
    return p / (eps0 * eps_r) + beta * p**3


dp = 1e-4 * sigma
inverse_eps = (film_field(sigma + dp) - film_field(sigma - dp)) / (2 * dp)
eps_fall = 1 - 1 / (inverse_eps * eps0 * eps_r)
extra = 3 * beta * sigma**2 * eps0 * eps_r
assert close(eps_fall, extra / (1 + extra), 1e-5)

# Cathode barrier, thermionic leakage and tunnelling at the Fermi level.
# The leakage assumes that every electron above the barrier is transmitted;
# reflection at the metal faces lowers it by a factor of a few. The tunnelling
# estimate leaves out the image force, which would raise it.
image = np.sqrt(e * field / (4 * np.pi * eps0 * eps_opt))
peak = minimize_scalar(
    lambda x: e / (16 * np.pi * eps0 * eps_opt * x * nm) + field * x * nm,
    bounds=(0.1, 8), method="bounded", options={"xatol": 1e-8})
assert close(peak.fun, image, 1e-6)
barrier_c = barrier - drop
barrier_eff = barrier_c - image
richardson = 4 * np.pi * m * e * kB**2 / sc.h**3
k_th = np.sqrt(2 * m * kB * temp) / hbar
moment = quad(lambda t: t * np.exp(-t * t), 0, np.inf)[0]
flux = (2 * e / (2 * np.pi)**3 * 2 * np.pi * k_th**2 * moment
        * hbar * k_th**2 / m * moment)
assert close(flux, richardson * temp**2, 1e-7)
boltzmann = np.exp(-barrier_eff * e / (kB * temp))
leak = richardson * temp**2 * boltzmann
leak_flat = richardson * temp**2 * np.exp(-barrier * e / (kB * temp))
hold_time = sigma / leak
wkb = quad(lambda x: 2 * np.sqrt(2 * m * e * (barrier_c - field * x * nm))
           / hbar * nm, 0, d / nm)[0]
tunnel = np.exp(-wkb)
assert tunnel < 1e-6 * boltzmann


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("screening length", lam / ang, "angstrom")
show("contact capacitance eps0/lam", c_contact, "F/m2")
show("same, converted", c_contact * 100, "uF/cm2")
show("one-contact ceiling, numerical", ceil_one, "F/m2")
show("two-contact ceiling, formula", c_contact / 2, "F/m2")
show("two-contact ceiling, numerical", ceil_two, "F/m2")
show("eps_m=4, same g, numerical", fixed_g, "F/m2")
show("eps_m=4, same lam, numerical", fixed_lam, "F/m2")
show("Fermi wave number", k_f * ang, "1/angstrom")
show("electron density", density * 1e-6, "1/cm3")
show("Fermi energy", e_f / e, "eV")
show("density of states", g * e * nm**3, "1/(eV nm3)")
show("film thickness", d / nm, "nm")
show("film relative permittivity", eps_r)
show("applied voltage", volt, "V")
show("temperature", temp, "K")
show("film capacitance alone", c_film, "F/m2")
show("film with one contact", c_one, "F/m2")
show("film with two contacts", c_two, "F/m2")
show("same, converted", c_two * 100, "uF/cm2")
show("same, numerical", q_two / volt, "F/m2")
show("fraction of film value kept", c_two / c_film)
show("extra film per contact", eps_r * lam / nm, "nm")
show("charge per area", sigma * 100, "uC/cm2")
show("film field", field * 1e-8, "MV/cm")
show("voltage across film", field * d, "V")
show("voltage in each contact", drop, "V")
show("same, numerical", drop_num, "V")
show("drop, accumulation, nonlinear", drop_acc, "V", 5)
show("drop, depletion, nonlinear", drop_dep, "V", 5)
show("surface density rise", 100 * surface_change, "%", 3)
show("Lindhard penetration length", len_lindhard / ang, "angstrom")
show("Lindhard contact capacitance", eps0 / len_lindhard, "F/m2")
show("spill-out tail length", tail / ang, "angstrom", 3)
show("charge fraction outside", outside, "", 2)
show("spill-out effective length", len_spill / ang, "angstrom", 2)
show("spill-out contact capacitance", c_spill, "F/m2", 2)
show("spill-out stack capacitance", c_two_spill, "F/m2", 2)
show("thermal change of g", thermal, "(relative)", 2)
show("cubic dielectric coefficient", beta, "V m5/C3")
show("fall of film permittivity", 100 * eps_fall, "%", 2)
show("rough breakdown field", breakdown * 1e-8, "MV/cm")
show("film field / breakdown field", field / breakdown, "", 2)
show("zero-bias barrier", barrier, "eV")
show("optical permittivity", eps_opt)
show("cathode barrier after drop", barrier_c, "eV", 3)
show("image lowering", image, "eV", 2)
show("effective barrier", barrier_eff, "eV", 3)
show("leakage, unlowered barrier", leak_flat * 1e-4, "A/cm2", 2)
show("leakage, effective barrier", leak * 1e-4, "A/cm2", 2)
show("charge / leakage time", hold_time, "s", 2)
show("Boltzmann factor", boltzmann, "", 2)
show("Fermi-level tunnelling probability, no image force", tunnel, "", 2)
print("done: every assertion held")
```

It prints:

```
screening length: 0.5 angstrom
contact capacitance eps0/lam: 0.1771 F/m2
same, converted: 17.71 uF/cm2
one-contact ceiling, numerical: 0.1771 F/m2
two-contact ceiling, formula: 0.08854 F/m2
two-contact ceiling, numerical: 0.08854 F/m2
eps_m=4, same g, numerical: 0.3541 F/m2
eps_m=4, same lam, numerical: 0.7079 F/m2
Fermi wave number: 1.662 1/angstrom
electron density: 1.552e+23 1/cm3
Fermi energy: 10.53 eV
density of states: 22.11 1/(eV nm3)
film thickness: 8 nm
film relative permittivity: 200
applied voltage: 0.5 V
temperature: 300 K
film capacitance alone: 0.2214 F/m2
film with one contact: 0.09838 F/m2
film with two contacts: 0.06324 F/m2
same, converted: 6.324 uF/cm2
same, numerical: 0.06324 F/m2
fraction of film value kept: 0.2857
extra film per contact: 10 nm
charge per area: 3.162 uC/cm2
film field: 0.1786 MV/cm
voltage across film: 0.1429 V
voltage in each contact: 0.1786 V
same, numerical: 0.1786 V
drop, accumulation, nonlinear: 0.17832 V
drop, depletion, nonlinear: 0.17883 V
surface density rise: 2.55 %
Lindhard penetration length: 0.5274 angstrom
Lindhard contact capacitance: 0.1679 F/m2
spill-out tail length: 0.976 angstrom
charge fraction outside: 0.66
spill-out effective length: 0.17 angstrom
spill-out contact capacitance: 0.53 F/m2
spill-out stack capacitance: 0.12 F/m2
thermal change of g: -2.5e-06 (relative)
cubic dielectric coefficient: 8e+09 V m5/C3
fall of film permittivity: 4.1 %
rough breakdown field: 1 MV/cm
film field / breakdown field: 0.18
zero-bias barrier: 1 eV
optical permittivity: 5
cathode barrier after drop: 0.821 eV
image lowering: 0.072 eV
effective barrier: 0.75 eV
leakage, unlowered barrier: 1.7e-10 A/cm2
leakage, effective barrier: 2.8e-06 A/cm2
charge / leakage time: 1.1 s
Boltzmann factor: 2.5e-13
Fermi-level tunnelling probability, no image force: 1.5e-31
done: every assertion held
```
